# Finite-Temperature Fowler-Nordheim Current: The Factor x/sin x and Its Breakdown: test program

```python
"""
Finite-temperature Fowler-Nordheim emission from a metal into an oxide.
Result under test: J(T)/J(0) = x/sin(x), x = pi*kT/d, 0 < x < pi, where
d = hbar*e*F/(2*sqrt(2*m*phi)) is the energy over which the transmission
grows by a factor e at the Fermi energy.
phi: barrier height (eV); F: oxide field (V/nm); m: oxide tunnelling mass
(electron masses); energies e are measured from the Fermi energy in eV;
G: WKB exponent, transmission D = exp(-G); p = kT/d.
"Full" means the integral over the complete triangular-barrier WKB exponent.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import airy, expit

K_B = const.k / const.e                                # eV/K
HBAR = const.hbar / const.e                            # eV s
C = np.sqrt(2 * const.m_e * const.e) / const.hbar * 1e-9   # 1/(nm sqrt(eV))
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9    # eV nm
GL_X, GL_W = np.polynomial.legendre.leggauss(12)


def rule(lo, hi, panels):
    """Composite Gauss-Legendre points and weights."""
    edges = np.linspace(lo, hi, panels + 1)
    half = np.diff(edges)[:, None] / 2
    mid = (edges[1:] + edges[:-1])[:, None] / 2
    return (mid + half * GL_X).ravel(), (half * GL_W).ravel()


def width(F, phi, m):
    return F / (2 * C * np.sqrt(m * phi))


def exponent(F, phi, m):
    return 4 * C * np.sqrt(m) * phi**1.5 / (3 * F)


def law(x):
    return x / np.sin(x)


def log_gain(e, phi, d):
    """ln[D(e)/D(0)] of the triangular barrier; D = 1 above its top."""
    return 2 * phi / (3 * d) * (1 - np.clip(1 - e / phi, 0, None)**1.5)


def log_supply(e, kT):
    """ln of kT*ln(1+exp(-e/kT)), safe far above the Fermi energy."""
    u = e / kT
    near = np.log(np.logaddexp(0, -np.minimum(u, 35)))
    return np.log(kT) + np.where(u > 35, -u, near)


def full_integral(phi, d, kT, power=0):
    """Integral of e**power * D(e)/D(0) * supply(e)."""
    if kT == 0:
        e, w = rule(-60 * d, 0, 120)
        return np.sum(w * e**power * np.exp(log_gain(e, phi, d)) * (-e))
    lo, hi = -60 * d, min(phi + 60 * kT, 3000 * d)
    e, w = rule(lo, hi, int(np.ceil((hi - lo) / (0.5 * min(d, kT)))))
    weight = np.exp(log_gain(e, phi, d) + log_supply(e, kT))
    return np.sum(w * e**power * weight)


def full_ratio(phi, d, kT):
    return full_integral(phi, d, kT) / full_integral(phi, d, 0)


def j_zero(F, phi, m):
    """Zero-temperature Fowler-Nordheim current density, A/cm2."""
    pre = const.e**3 * (F * 1e9)**2 / (8 * np.pi * const.h * phi * const.e)
    return pre * np.exp(-exponent(F, phi, m)) * 1e-4


def action(e, F, phi, m, q=0.0):
    """WKB exponent by quadrature; q/x is the image energy in eV."""
    h = phi - e
    root = np.sqrt(h * h - 4 * F * q)
    centre, half = h / (2 * F), root / (2 * F)
    t, w = rule(-np.pi / 2, np.pi / 2, 40)
    x = centre + half * np.sin(t)
    return 2 * C * np.sqrt(m) * np.sum(
        w * np.sqrt(F / x) * half**2 * np.cos(t)**2)


def airy_transmission(e, F, phi, m, fermi):
    """Exact transmission of the triangular barrier at normal incidence."""
    alpha = (C * C * m * F)**(1 / 3)
    k = C * np.sqrt(fermi + e)
    ai, aip, bi, bip = airy(alpha * (phi - e) / F)
    beta = alpha / (m * k)
    return 4 * beta / np.pi / abs(bi + 1j * ai + 1j * beta * (bip + 1j * aip))**2


# Example: rough typical values for aluminium on SiO2
phi, m, F, fermi = 3.2, 0.42, 0.8, 11.7
thickness, T_room, T_hot = 50.0, 300.0, 450.0
kT = K_B * T_hot
d = width(F, phi, m)
x_hot = np.pi * kT / d
G = exponent(F, phi, m)

# Test: exponent and its slope from the action integral
step = 1e-3
slope = (action(-step, F, phi, m) - action(step, F, phi, m)) / (2 * step)
assert abs(action(0, F, phi, m) / G - 1) < 1e-8
assert abs(slope * d - 1) < 1e-5

# Test: thermal integral and mean energy for the linearized exponent (d = 1)
for p in (0.1, 0.4, 0.7, 0.9):
    e, w = rule(-60, 600, 16000)
    weight = w * np.exp(e + log_supply(e, p))
    x = np.pi * p
    assert abs(weight.sum() / law(x) - 1) < 1e-8
    mean = np.sum(e * weight) / weight.sum()
    assert abs(mean + 1 + x / np.tan(x)) < 1e-6

# Test: at p = 1 the linearized integral grows in proportion to its cutoff
e, w = rule(50, 100, 200)
assert abs(np.sum(w * np.exp(e + log_supply(e, 1.0))) - 50) < 1e-6

# Test: current summed over metal states in momentum space
kx, wx = rule(C * np.sqrt(fermi - 4.2), C * np.sqrt(fermi + 2.6), 300)
kp, wp = rule(0, C * np.sqrt(m * 2.8), 30)
E = (kx[:, None]**2 + kp**2) / C**2 - fermi
normal = E - kp**2 / (C**2 * m)
speed = 2 * kx / C**2 / HBAR                           # nm/s
flux = expit(-E / kT) * np.exp(log_gain(normal, phi, d) - G)
j_states = (2 / (2 * np.pi)**3 * const.e * 1e14
            * ((wx * speed) @ flux @ (wp * 2 * np.pi * kp)))
j_full = j_zero(F, phi, m) * full_integral(phi, d, kT) / d**2
assert abs(j_states / j_full - 1) < 1e-5

# Test: first curvature correction, in the limit of small d/phi
for p in (0.3, 0.57, 0.8):
    x = np.pi * p
    bracket = (1 + x / np.tan(x))**2 + 1 + law(x)**2 - 6
    measured = -4e5 * (full_ratio(1e5, 1.0, p) / law(x) - 1)
    assert abs(measured / bracket - 1) < 0.01

# Test: finite value at x = pi; the next terms are of order sqrt(d/phi)
excess = full_ratio(1e4, 1.0, 1.0) - np.sqrt(np.pi * 1e4)
assert abs(excess - 2 / 3) < 0.05

# Test: position of the current peak beyond x = pi
d_low = width(0.4, phi, m)
grid = np.linspace(0, phi, 32001)
peak = grid[np.argmax(log_gain(grid, phi, d_low) + log_supply(grid, kT))]
peak_formula = phi * (1 - (d_low / kT)**2)
assert abs(peak - peak_formula) < 1e-3

# Test: exact transmission has the same slope and thermal ratio, nearly
D_pair = airy_transmission(np.array([-step, step]), F, phi, m, fermi)
airy_slope = np.log(D_pair[1] / D_pair[0]) / (2 * step)
assert abs(airy_slope * d - 1) < 0.03
e, w = rule(-40 * d, 3.0, 400)
hot = np.sum(w * airy_transmission(e, F, phi, m, fermi)
             * np.exp(log_supply(e, kT)))
e, w = rule(-40 * d, 0, 200)
cold = np.sum(w * airy_transmission(e, F, phi, m, fermi) * (-e))
airy_ratio = hot / cold
airy_factor = cold / (d**2 * np.exp(-G))
assert abs(airy_ratio / law(x_hot) - 1) < 0.03
assert abs(full_ratio(phi, d, kT) / law(x_hot) - 1) < 0.02

# Field at which x = pi, and field at which the law overshoots by 10 %
F_pi = 2 * C * np.sqrt(m * phi) * kT


def overshoot(field):
    dd = width(field, phi, m)
    return law(np.pi * kT / dd) / full_ratio(phi, dd, kT) - 1.1


F_ten = brentq(overshoot, 1.02 * F_pi, F)

# Sizes of neglected effects
eps_opt, eps_static, gap = 2.1, 3.9, 9.0
q = COULOMB / (4 * eps_opt)
G_image = action(0, F, phi, m, q)
slope_image = (action(-step, F, phi, m, q)
               - action(step, F, phi, m, q)) / (2 * step)
x_image = np.pi * kT * slope_image
u, w = rule(0, phi, 400)
band_action = np.sum(w * np.sqrt(u * (1 - u / gap))) / (2 / 3 * phi**1.5)
x_band = x_hot * np.sqrt(1 - phi / gap) / band_action
x_room = np.pi * K_B * T_room / d
rise = law(x_hot) / law(x_room)
drift_equal = d * np.log(rise) / (T_hot - T_room) * 1e3
drift = 0.1
drop = drift * 1e-3 * (T_hot - T_room)
drift_factor = j_zero(F, phi - drop, m) / j_zero(F, phi, m)
sheet = 1e12
dF = const.e * sheet * 1e4 / (const.epsilon_0 * eps_static) * 1e-9
trap_factor = j_zero(F - dF, phi, m) / j_zero(F, phi, m)
phi_hole, m_hole = 3.0, 0.6
hole_share = j_zero(F, phi_hole, m_hole) / j_zero(F, phi, m)

print(f"barrier height: {phi:.1f} eV; oxide mass: {m:.2f} m_e")
print(f"metal Fermi energy above band bottom: {fermi:.1f} eV")
print(f"oxide thickness: {thickness:.0f} nm; field: {10*F:.1f} MV/cm")
print(f"oxide voltage: {F*thickness:.0f} V; tunnel length: {phi/F:.2f} nm")
print(f"WKB exponent G at Fermi energy: {G:.2f}")
print(f"energy width d: {1e3*d:.2f} meV")
print(f"J at 0 K, formula: {j_zero(F, phi, m):.3e} A/cm2")
for T in (T_room, T_hot):
    xx = np.pi * K_B * T / d
    print(f"T = {T:.0f} K: kT = {1e3*K_B*T:.2f} meV, p = {xx/np.pi:.4f}, "
          f"x = {xx:.4f}")
    print(f"  x/sin x = {law(xx):.4f}, 1+x^2/6 = {1+xx**2/6:.4f}, "
          f"full ratio = {full_ratio(phi, d, K_B*T):.4f}")
print(f"J at {T_hot:.0f} K, 0 K formula times x/sin x: "
      f"{j_zero(F, phi, m)*law(x_hot):.3e} A/cm2")
print(f"J at {T_hot:.0f} K, full integral: {j_full:.3e} A/cm2")
print(f"J at {T_hot:.0f} K, momentum-space sum: {j_states:.3e} A/cm2")
print(f"Field scan at {T_hot:.0f} K (mean = mean normal energy, full)")
print("F MV/cm |  x    | x/sin x | full ratio | mean eV | J full A/cm2")
for field in (0.8, 0.7, 0.6, 0.55, 0.5, 0.47, 0.4):
    dd = width(field, phi, m)
    xx = np.pi * kT / dd
    total = full_integral(phi, dd, kT)
    mean = full_integral(phi, dd, kT, 1) / total
    print(f"{10*field:6.1f}  | {xx:.3f} | {law(xx):7.3f} | "
          f"{full_ratio(phi, dd, kT):9.3f}  | {mean:7.3f} | "
          f"{j_zero(field, phi, m)*total/dd**2:.2e}")
print(f"field where x = pi at {T_hot:.0f} K: {10*F_pi:.3f} MV/cm")
print(f"  full ratio there: {full_ratio(phi, kT, kT):.2f}")
print(f"  sqrt(pi phi/d)+2/3 there: {np.sqrt(np.pi*phi/kT)+2/3:.2f}")
print(f"temperature where x = pi at {10*F:.1f} MV/cm: {d/K_B:.0f} K")
print(f"law 10 % too high at: {10*F_ten:.2f} MV/cm, "
      f"x = {np.pi*F_pi/F_ten:.3f}, 1-p = {1-F_pi/F_ten:.3f}")
print(f"sqrt(kT/(2 phi)) at {T_hot:.0f} K: {np.sqrt(kT/(2*phi)):.4f}")
print(f"current peak at 4.0 MV/cm: grid {peak:.3f} eV, "
      f"formula {peak_formula:.3f} eV")
print(f"Neglected effects at {10*F:.1f} MV/cm and {T_hot:.0f} K")
print(f"image force (optical permittivity {eps_opt}): J(0) times "
      f"{np.exp(G-G_image):.2f}")
print(f"  x = {x_image:.4f}, x/sin x = {law(x_image):.4f}")
print(f"two-band oxide (gap {gap:.1f} eV, same G): x = {x_band:.4f}, "
      f"x/sin x = {law(x_band):.4f}")
print(f"exact Airy transmission: J(0) times {airy_factor:.3f}, "
      f"thermal ratio {airy_ratio:.4f}")
print(f"law's rise from {T_room:.0f} to {T_hot:.0f} K: {rise:.4f}")
print(f"  barrier drift giving the same rise: {drift_equal:.3f} meV/K")
print(f"  assumed drift {drift:.1f} meV/K: J times {drift_factor:.3f}")
print(f"trapped electrons {sheet:.0e} per cm2: field down by at most "
      f"{10*dF:.3f} MV/cm, J times {trap_factor:.3f}")
print(f"holes from SiC ({phi_hole:.1f} eV, {m_hole:.1f} m_e, rough): "
      f"{hole_share:.2f} of electron J(0)")
print("verified")
```

Output:

```
barrier height: 3.2 eV; oxide mass: 0.42 m_e
metal Fermi energy above band bottom: 11.7 eV
oxide thickness: 50 nm; field: 8.0 MV/cm
oxide voltage: 40 V; tunnel length: 4.00 nm
WKB exponent G at Fermi energy: 31.68
energy width d: 67.35 meV
J at 0 K, formula: 5.396e-07 A/cm2
T = 300 K: kT = 25.85 meV, p = 0.3839, x = 1.2059
  x/sin x = 1.2909, 1+x^2/6 = 1.2424, full ratio = 1.2987
T = 450 K: kT = 38.78 meV, p = 0.5758, x = 1.8089
  x/sin x = 1.8614, 1+x^2/6 = 1.5454, full ratio = 1.8727
J at 450 K, 0 K formula times x/sin x: 1.004e-06 A/cm2
J at 450 K, full integral: 9.804e-07 A/cm2
J at 450 K, momentum-space sum: 9.804e-07 A/cm2
Field scan at 450 K (mean = mean normal energy, full)
F MV/cm |  x    | x/sin x | full ratio | mean eV | J full A/cm2
   8.0  | 1.809 |   1.861 |     1.873  |  -0.037 | 9.80e-07
   7.0  | 2.067 |   2.351 |     2.346  |   0.004 | 1.02e-08
   6.0  | 2.412 |   3.618 |     3.493  |   0.069 | 2.69e-11
   5.5  | 2.631 |   5.385 |     4.891  |   0.123 | 6.82e-13
   5.0  | 2.894 |  11.821 |     8.368  |   0.218 | 9.64e-15
   4.7  | 3.079 |  49.200 |    13.885  |   0.316 | 5.57e-16
   4.0  | 3.618 |  -7.892 |   175.069  |   0.803 | 4.07e-19
field where x = pi at 450 K: 4.606 MV/cm
  full ratio there: 17.03
  sqrt(pi phi/d)+2/3 there: 16.77
temperature where x = pi at 8.0 MV/cm: 782 K
law 10 % too high at: 5.50 MV/cm, x = 2.629, 1-p = 0.163
sqrt(kT/(2 phi)) at 450 K: 0.0778
current peak at 4.0 MV/cm: grid 0.787 eV, formula 0.787 eV
Neglected effects at 8.0 MV/cm and 450 K
image force (optical permittivity 2.1): J(0) times 13.19
  x = 1.8342, x/sin x = 1.8997
two-band oxide (gap 9.0 eV, same G): x = 1.6401, x/sin x = 1.6440
exact Airy transmission: J(0) times 1.906, thermal ratio 1.8651
law's rise from 300 to 450 K: 1.4419
  barrier drift giving the same rise: 0.164 meV/K
  assumed drift 0.1 meV/K: J times 1.255
trapped electrons 1e+12 per cm2: field down by at most 0.464 MV/cm, J times 0.126
holes from SiC (3.0 eV, 0.6 m_e, rough): 0.07 of electron J(0)
verified
```
